**Angular overlap matrix for d orbitals from the $l=2$ rotation matrix**

For a ligand at polar angles $\theta,\phi$, with $R=R_z(\phi)R_y(\theta)R_z(\psi)$, the matrix $F$ defined by $d_\lambda(R^{-1}\mathbf r)=\sum_i d_i(\mathbf r)F_{i\lambda}$ equals $U^\dagger D^2U$, has $F_{z^2,\sigma}=(1+3\cos2\theta)/4$, and gives the ligand field $V=\sum_{\rm ligands}F\,\mathrm{diag}(e_\sigma,e_\pi,e_\pi,e_\delta,e_\delta)F^T$ for axially symmetric ligands. Here $d_i$ are the real d orbitals in the order $z^2,yz,xz,xy,x^2-y^2$, $D^2$ is the Wigner matrix, $U$ is the complex-to-real transformation, and $e_\lambda$ are the energies in the frame of the bond. The program obtains the generators symbolically and asserts, at random angles, that the closed form of $F$ agrees with matrix exponentials, with the Wigner sum formula and with quadrature on the sphere. It asserts that Gaussian overlap integrals factorize through $F$, and that point-charge integrals reproduce $V$, the $D_{2d}$ and octahedral levels and the tetrahedral ratio 4/9. It also asserts that a $C_{2v}$ pair of charges has unequal π elements, a nonzero $z^2/(x^2-y^2)$ element and a dependence on $\psi$, and that the error of the second-order covalent model falls by a factor near 16 when the coupling $k$ is halved (15.88 is found). For $e_\sigma=5000$, $e_\pi=1000$, $e_\delta=0$ cm$^{-1}$ the output lists $F$ and $V$ at $\theta=60^\circ$, $\phi=30^\circ$, the zero of the σ factor below $90^\circ$ at $54.7356^\circ$ (the other is at $125.2644^\circ$), and total splittings of 6625.0, 4888.9 and 11000.0 cm$^{-1}$ for the flattened tetrahedron at $60^\circ$, the tetrahedron and the octahedron.

## Verification by program

```python
# Angular overlap matrix for d orbitals, order (z2, yz, xz, xy, x2-y2).
# R = Rz(phi) Ry(theta) Rz(psi) carries z to the ligand direction n.
# Definition: d_l(R^-1 r) = sum_i d_i(r) F[i,l]; columns l = sigma, pi_y, pi_x, delta, delta'.
# Under test: closed form of F, F[z2,sigma] = (1+3cos 2theta)/4, F = U^+ D^(2) U,
# V = sum over ligands of F diag(e_sigma,e_pi,e_pi,e_delta,e_delta) F^T, and the
# resulting Oh, Td and D2d levels. A = -i L_y, B = -i L_z in the real basis.
import numpy as np, sympy as sp, mpmath as mp
from math import factorial as fac
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy import constants as sc
from pyscf import gto
sin, cos, pi, r3 = np.sin, np.cos, np.pi, np.sqrt(3.0)
names = ['z2', 'yz', 'xz', 'xy', 'x2-y2']
close = lambda a, b, tol=1e-10: np.max(np.abs(np.asarray(a) - np.asarray(b))) < tol

def Fz(a):
    M = np.eye(5)
    M[1, 1] = M[2, 2] = cos(a); M[1, 2] = sin(a); M[2, 1] = -sin(a)
    M[3, 3] = M[4, 4] = cos(2*a); M[3, 4] = sin(2*a); M[4, 3] = -sin(2*a)
    return M
def F_closed(t, p, psi=0.0):
    c, s = cos(2*t), sin(2*t)
    cols = [[(1+3*c)/4, r3/2*s*sin(p), r3/2*s*cos(p), r3/4*(1-c)*sin(2*p), r3/4*(1-c)*cos(2*p)],
            [0, cos(t)*cos(p), -cos(t)*sin(p), sin(t)*cos(2*p), -sin(t)*sin(2*p)],
            [-r3/2*s, c*sin(p), c*cos(p), s/2*sin(2*p), s/2*cos(2*p)],
            [0, -sin(t)*cos(p), sin(t)*sin(p), cos(t)*cos(2*p), -cos(t)*sin(2*p)],
            [r3/4*(1-c), -s/2*sin(p), -s/2*cos(p), (3+c)/4*sin(2*p), (3+c)/4*cos(2*p)]]
    return np.array(cols).T @ Fz(psi)
def aom(ligands, es, ep, ed):
    return sum(F_closed(t, p) @ np.diag([es, ep, ep, ed, ed]) @ F_closed(t, p).T for t, p in ligands)
def d2d_closed(t, es, ep, ed):
    c, s = cos(2*t), sin(2*t)
    e = 1.5*s*s*es + 2*(c*c+cos(t)**2)*ep + (s*s/2+2*sin(t)**2)*ed
    return np.array([(1+3*c)**2*es/4 + 3*s*s*ep + 0.75*(1-c)**2*ed, e, e,
                     0.75*(1-c)**2*es + s*s*ep + (3+c)**2*ed/4, 4*sin(t)**2*ep + 4*cos(t)**2*ed])
d2d = lambda t: [(t, pi/4), (t, 5*pi/4), (pi-t, 3*pi/4), (pi-t, 7*pi/4)]
octa = [(0, 0), (pi, 0)] + [(pi/2, k*pi/2) for k in range(4)]
Rz = lambda a: np.array([[cos(a), -sin(a), 0], [sin(a), cos(a), 0], [0, 0, 1]])
Ry = lambda a: np.array([[cos(a), 0, sin(a)], [0, 1, 0], [-sin(a), 0, cos(a)]])
rot = lambda t, p, psi=0.0: Rz(p) @ Ry(t) @ Rz(psi)
def dreal(r):
    x, y, z = r
    return np.sqrt(15/(4*pi))*np.array([(2*z*z-x*x-y*y)/(2*r3), y*z, x*z, x*y, (x*x-y*y)/2])

# generators from the differential operators, symbolically
x, y, z = sp.symbols('x y z'); cs = sp.symbols('c0:5')
poly = [(2*z**2-x**2-y**2)/(2*sp.sqrt(3)), y*z, x*z, x*y, (x**2-y**2)/2]
def generator(op):
    M = sp.zeros(5, 5)
    for l, f in enumerate(poly):
        res = sp.Poly(sp.expand(op(f) - sum(c*g for c, g in zip(cs, poly))), x, y, z)
        sol = sp.solve(res.coeffs(), cs, dict=True)[0]
        for i in range(5): M[i, l] = sp.simplify(sol[cs[i]])
    return M
As = generator(lambda f: x*sp.diff(f, z) - z*sp.diff(f, x))
Bs = generator(lambda f: y*sp.diff(f, x) - x*sp.diff(f, y))
ev, od = [0, 2, 4], [1, 3]
Ae, Ao = As.extract(ev, ev), As.extract(od, od)
assert As.extract(ev, od) == sp.zeros(3, 2) and As.extract(od, ev) == sp.zeros(2, 3)
assert Ae == sp.Matrix([[0, -sp.sqrt(3), 0], [sp.sqrt(3), 0, -1], [0, 1, 0]])
assert Ao == sp.Matrix([[0, -1], [1, 0]])
assert sp.simplify(Ae**3 + 4*Ae) == sp.zeros(3, 3) and Ao**2 == -sp.eye(2)
A, B, Aen = (np.array(M.tolist(), dtype=float) for M in (As, Bs, Ae))
assert close(np.linalg.eigvalsh(1j*Aen), [-2, 0, 2])

# complex basis m = -2..2: ladder matrices, Wigner sum, transformation U
ms = np.arange(-2, 3)
Lp = np.diag(np.sqrt(6.0 - ms[:-1]*(ms[:-1]+1)), -1); Ly = (Lp - Lp.T)/2j
def wigner_d(b):
    d = np.zeros((5, 5))
    for a in range(-2, 3):
        for m in range(-2, 3):
            for k in range(max(0, m-a), min(2+m, 2-a)+1):
                d[a+2, m+2] += ((-1)**(a-m+k)*np.sqrt(fac(2+a)*fac(2-a)*fac(2+m)*fac(2-m))
                    / (fac(2+m-k)*fac(k)*fac(a-m+k)*fac(2-a-k))
                    * cos(b/2)**(4+m-a-2*k)*sin(b/2)**(a-m+2*k))
    return d
h = 1/np.sqrt(2)
U = np.array([[0, 0, 1, 0, 0], [0, 1j*h, 0, 1j*h, 0], [0, h, 0, -h, 0],
              [1j*h, 0, 0, 0, -1j*h], [h, 0, 0, 0, h]]).T
# product quadrature on the sphere, exact for these polynomials
u, w = np.polynomial.legendre.leggauss(8); ph = np.arange(12)*2*pi/12
st = np.sqrt(1-u*u)
pts = np.array([np.outer(st, cos(ph)).ravel(), np.outer(st, sin(ph)).ravel(), np.repeat(u, 12)])
wts = np.repeat(w, 12)*2*pi/12
F_quad = lambda R: (dreal(pts)*wts) @ dreal(R.T @ pts).T

# Gaussian integrals (bohr): d shell at origin, ligand s and p shells, point charges
perm, Rml = [2, 1, 3, 0, 4], 3.0
bas = {'H1': [[2, [0.5, 1.0]]], 'H2': [[0, [0.4, 1.0]], [1, [0.4, 1.0]]]}
metal = gto.M(atom=[('H1', (0, 0, 0))], basis=bas, unit='Bohr', spin=1, verbose=0)
def v_charge(pos):
    with metal.with_rinv_origin(np.asarray(pos, dtype=float)):
        return metal.intor('int1e_rinv')[np.ix_(perm, perm)]
def overlap(pos):   # columns s, px, py, pz
    m = gto.M(atom=[('H1', (0, 0, 0)), ('H2', tuple(pos))], basis=bas, unit='Bohr', verbose=0)
    return m.intor('int1e_ovlp')[:5, 5:][perm]
ez = np.array([0, 0, Rml]); V0, S0 = v_charge(ez), overlap(ez)
qs, qp, qd = V0[0, 0], V0[1, 1], V0[3, 3]
assert close(V0, np.diag([qs, qp, qp, qd, qd])) and qs-qp > 1e-3 and qp-qd > 1e-3
c2v = [np.array([1.0, 0, Rml]), np.array([-1.0, 0, Rml])]
W0 = sum(v_charge(q) for q in c2v)
assert abs(W0[0, 4]) > 1e-4 and abs(W0[1, 1]-W0[2, 2]) > 1e-4

rng = np.random.default_rng(1)
for t, p, s in zip(rng.uniform(0, pi, 12), rng.uniform(0, 2*pi, 12), rng.uniform(0, 2*pi, 12)):
    F, R = F_closed(t, p, s), rot(t, p, s); n = R[:, 2]
    Y = np.array([complex(mp.spherharm(2, int(m), t, p)) for m in ms])
    assert close(Y @ U, dreal(n))
    assert close(wigner_d(t), expm(-1j*t*Ly))
    D = np.diag(np.exp(-1j*ms*p)) @ wigner_d(t) @ np.diag(np.exp(-1j*ms*s))
    assert close(U.conj().T @ D @ U, F)
    assert close(expm(p*B) @ expm(t*A) @ expm(s*B), F)
    assert close(expm(t*Aen), np.eye(3) + Aen*sin(2*t)/2 + Aen @ Aen*(1-cos(2*t))/4)
    assert close(F_quad(R), F) and close(F @ F.T, np.eye(5))
    assert close(np.sqrt(4*pi/5)*dreal(n), F[:, 0])
    assert close(v_charge(Rml*n), F @ np.diag([qs, qp, qp, qd, qd]) @ F.T)
    assert close(v_charge(Rml*n), aom([(t, p)], qs, qp, qd))      # psi drops out
    assert close(sum(v_charge(R @ q) for q in c2v), F @ W0 @ F.T)
    S = overlap(Rml*n); Sp = S[:, 1:] @ R
    assert close(S[:, 0], F[:, 0]*S0[0, 0]) and close(Sp[:, 2], F[:, 0]*S0[0, 3])
    assert close(Sp[:, 0], F[:, 2]*S0[2, 1]) and close(Sp[:, 1], F[:, 1]*S0[1, 2])
    Vq = sum(v_charge(rot(a, b) @ ez) for a, b in d2d(t))
    assert close(Vq, np.diag(d2d_closed(t, qs, qp, qd)))
    assert close(np.trace(Vq), 4*(qs+2*qp+2*qd))
psi_effect = np.max(np.abs(sum(v_charge(rot(1, .5, .7) @ q) - v_charge(rot(1, .5) @ q) for q in c2v)))
assert psi_effect > 1e-4
t0 = brentq(lambda t: F_quad(rot(t, 0.3))[0, 0], 0.5, 1.3, xtol=1e-14)
assert close(cos(2*t0), -1/3)
Vo = np.linalg.eigvalsh(sum(v_charge(rot(a, b) @ ez) for a, b in octa))
Vt = np.linalg.eigvalsh(sum(v_charge(rot(a, b) @ ez) for a, b in d2d(t0)))
assert close(Vo, [4*qp+2*qd]*3 + [3*qs+3*qd]*2)
assert close(Vt[4]-Vt[0], 4/9*(Vo[4]-Vo[0])) and close(Vt[1], Vt[0]) and close(Vt[2], Vt[4])

# covalent mixing: d at 0, four ligand s levels at -1, coupling k*S; error must scale as k^4
th = np.radians(60.0)
Sd = np.array([overlap(rot(a, b) @ ez)[:, 0] for a, b in d2d(th)]).T
def mixing_error(k):
    H = np.block([[np.zeros((5, 5)), k*Sd], [k*Sd.T, -np.eye(4)]])
    return np.max(np.abs(np.linalg.eigvalsh(H)[4:] - np.sort(d2d_closed(th, (k*S0[0, 0])**2, 0, 0))))
ratio = mixing_error(0.2)/mixing_error(0.1)
assert abs(ratio-16) < 0.5      # next order shifts the ratio by a relative amount of order (kS)^2

# worked example
es, ep, ed, phi = 5000.0, 1000.0, 0.0, np.radians(30.0)
eV = sc.h*sc.c*100/sc.e
row = lambda v, f: ' '.join(f % (round(a, 8)+0.0) for a in v)
print('(A^2)[z2,z2] =', (As**2)[0, 0], '(dimensionless)')
print('zero of sigma factor: theta = %.4f deg' % np.degrees(t0))
print('point charge at %.1f bohr: e_sigma, e_pi, e_delta =' % Rml, row([qs, qp, qd], '%.5f'), 'hartree')
print('C2v pair: V[z2,x2-y2], V[yz,yz]-V[xz,xz] =', row([W0[0, 4], W0[1, 1]-W0[2, 2]], '%.5f'), 'hartree')
print('second-order error ratio on halving k = %.2f (dimensionless)' % ratio)
print('model: e_sigma, e_pi, e_delta =', row([es, ep, ed], '%.0f'), 'cm^-1')
print('theta, phi =', row(np.degrees([th, phi]), '%.0f'), 'deg')
print('sin, cos theta; sin, cos 2theta =', row([sin(th), cos(th), sin(2*th), cos(2*th)], '%.4f'))
print('sin, cos phi; sin, cos 2phi =', row([sin(phi), cos(phi), sin(2*phi), cos(2*phi)], '%.4f'))
F1, V1 = F_closed(th, phi), aom([(th, phi)], es, ep, ed)
print("F (dimensionless), columns sigma pi_y pi_x delta delta'")
for nm, r in zip(names, F1): print('  %-6s' % nm, row(r, '%8.4f'))
print('squared sigma column =', row(F1[:, 0]**2, '%.4f'))
print('summed squared pi columns =', row(F1[:, 1]**2+F1[:, 2]**2, '%.4f'))
print('V one ligand (cm^-1)')
for nm, r in zip(names, V1): print('  %-6s' % nm, row(r, '%8.1f'))
e1 = np.linalg.eigvalsh(V1); assert close(e1, [ed, ed, ep, ep, es], 1e-8)
print('eigenvalues =', row(e1, '%.1f'), 'cm^-1; trace = %.1f cm^-1' % np.trace(V1))
print('levels below in order', ' '.join(names))
print('D2d 60 deg sigma coefficients =', row(np.diag(aom(d2d(th), 1, 0, 0)), '%.4f'))
print('D2d 60 deg pi coefficients =', row(np.diag(aom(d2d(th), 0, 1, 0)), '%.4f'))
spread = {}
for lab, lig in (('D2d 60 deg', d2d(th)), ('Td', d2d(t0)), ('Oh', octa)):
    V = aom(lig, es, ep, ed); e = np.diag(V); assert close(V, np.diag(e), 1e-7)
    spread[lab] = e.max()-e.min()
    print(lab, 'levels =', row(e, '%.1f'), 'cm^-1; trace = %.1f cm^-1' % e.sum())
    print(lab, 'total splitting = %.1f cm^-1 = %.4f eV' % (spread[lab], spread[lab]*eV))
e60 = d2d_closed(th, es, ep, ed); assert close(e60, np.diag(aom(d2d(th), es, ep, ed)), 1e-8)
print('D2d: E(xy)-E(xz) = %.1f cm^-1; E(x2-y2)-E(z2) = %.1f cm^-1' % (e60[3]-e60[2], e60[4]-e60[0]))
print('Td/Oh splitting ratio = %.5f (dimensionless)' % (spread['Td']/spread['Oh']))
print('PASS')
```

Output:

```
(A^2)[z2,z2] = -3 (dimensionless)
zero of sigma factor: theta = 54.7356 deg
point charge at 3.0 bohr: e_sigma, e_pi, e_delta = 0.38765 0.33953 0.29938 hartree
C2v pair: V[z2,x2-y2], V[yz,yz]-V[xz,xz] = -0.00011 -0.02179 hartree
second-order error ratio on halving k = 15.88 (dimensionless)
model: e_sigma, e_pi, e_delta = 5000 1000 0 cm^-1
theta, phi = 60 30 deg
sin, cos theta; sin, cos 2theta = 0.8660 0.5000 0.8660 -0.5000
sin, cos phi; sin, cos 2phi = 0.5000 0.8660 0.8660 0.5000
F (dimensionless), columns sigma pi_y pi_x delta delta'
  z2      -0.1250   0.0000  -0.7500   0.0000   0.6495
  yz       0.3750   0.4330  -0.2500  -0.7500  -0.2165
  xz       0.6495  -0.2500  -0.4330   0.4330  -0.3750
  xy       0.5625   0.4330   0.3750   0.2500   0.5413
  x2-y2    0.3248  -0.7500   0.2165  -0.4330   0.3125
squared sigma column = 0.0156 0.1406 0.4219 0.3164 0.1055
summed squared pi columns = 0.5625 0.2500 0.2500 0.3281 0.6094
V one ligand (cm^-1)
  z2        640.6    -46.9    -81.2   -632.8   -365.4
  yz        -46.9    953.1   1217.8   1148.4    230.0
  xz        -81.2   1217.8   2359.4   1556.1   1148.4
  xy       -632.8   1148.4   1556.1   1910.2    669.8
  x2-y2    -365.4    230.0   1148.4    669.8   1136.7
eigenvalues = 0.0 0.0 1000.0 1000.0 5000.0 cm^-1; trace = 7000.0 cm^-1
levels below in order z2 yz xz xy x2-y2
D2d 60 deg sigma coefficients = 0.0625 1.1250 1.1250 1.6875 0.0000
D2d 60 deg pi coefficients = 2.2500 1.0000 1.0000 0.7500 3.0000
D2d 60 deg levels = 2562.5 6625.0 6625.0 9187.5 3000.0 cm^-1; trace = 28000.0 cm^-1
D2d 60 deg total splitting = 6625.0 cm^-1 = 0.8214 eV
Td levels = 2666.7 7555.6 7555.6 7555.6 2666.7 cm^-1; trace = 28000.0 cm^-1
Td total splitting = 4888.9 cm^-1 = 0.6061 eV
Oh levels = 15000.0 4000.0 4000.0 4000.0 15000.0 cm^-1; trace = 42000.0 cm^-1
Oh total splitting = 11000.0 cm^-1 = 1.3638 eV
D2d: E(xy)-E(xz) = 2562.5 cm^-1; E(x2-y2)-E(z2) = 437.5 cm^-1
Td/Oh splitting ratio = 0.44444 (dimensionless)
PASS
```
